**Copper diffusion with reversible acceptor pairing: numerical tests and example**

The program tests the low-concentration result D_eff = D_i/(1 + K N_A), where D_i is the free-ion diffusivity, K the pairing constant and N_A the acceptor density. It asserts that the equilibrium formula agrees with time integration of the pairing reaction. A steady Poisson–drift–diffusion calculation tests the concentration-dependent diffusivity, including its field term, and the dilute limit. Symbolic differentiation, matrix eigenvalues and a lattice master equation test the first concentration correction, the finite-rate correction and the mean-square displacement. A discretised layer with slow pairing tests the steady flux and the time lag. For the chosen model parameters, the output shows an elevenfold reduction, from 3.00 × 10⁻⁷ to 2.73 × 10⁻⁸ cm²/s. The time lag of a 10 µm layer rises from 0.56 to 6.1 s, while the dilute steady flux at fixed free-copper density is unchanged.

## Numerical check

```python
"""
Result under test: mobile copper ions that pair reversibly with fixed acceptors
diffuse, at low total concentration, with
    D_eff = D_i / (1 + K N_A).
Symbols:
  D_i  diffusivity of free ions       N_A  acceptor density
  c    free copper ions               P    immobile neutral pairs
  C    total copper, c + P            K    pairing constant, k / nu
  k    pairing rate coefficient       nu   pair dissociation rate
  g    reduction factor, 1 + K N_A    S    relaxation rate, k N_A + nu
Tests use dimensionless units; the worked example uses cm and s.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad, solve_bvp, solve_ivp
from scipy.linalg import expm


def free_copper(C, K, N_A):
    """Positive root of the pairing equilibrium at total copper C."""
    b = 1 + K * (N_A - C)
    return 2 * C / (b + np.sqrt(b * b + 4 * K * C))


def diffusivity(C, D_i, K, N_A, with_field=True):
    """Diffusivity of total copper at finite concentration."""
    c = free_copper(C, K, N_A)
    result = 1 / (1 + K * N_A / (1 + K * c) ** 2)
    if with_field:
        result += c / (N_A - C)
    return D_i * result


def first_correction(KN):
    """Coefficient of C/N_A in g D_eff/D_i."""
    return 1 + 2 * (KN / (1 + KN)) ** 2


# Equilibrium root against time integration of the pairing reaction.
k_test, nu_test, C_test = 2.0, 0.5, 0.6
reaction = solve_ivp(
    lambda t, P: k_test * (C_test - P) * (1 - P) - nu_test * P,
    (0, 60), [0.0], method="LSODA", rtol=1e-10, atol=1e-12)
assert reaction.success
c_integrated = C_test - reaction.y[0, -1]
assert abs(c_integrated - free_copper(C_test, k_test / nu_test, 1.0)) < 1e-7


def poisson_layer_flux(K, C_left, debye):
    """Steady flux with Poisson's equation; units N_A = D_i = L = 1.
    The potential is in units of thermal voltage. Copper and potential
    are divided by C_left to keep small-concentration cases well scaled."""
    x = np.linspace(0, 1, 401)
    C_guess = C_left * (1 - x)
    u_guess = free_copper(C_guess, K, 1.0) / C_left
    w_guess = -np.log1p(-C_guess) / C_left
    guess = np.vstack((u_guess, w_guess, np.gradient(w_guess, x)))
    u_left, w_left = u_guess[0], w_guess[0]

    def equations(x, y, flux):
        u, w, slope = y
        c = C_left * u
        pairs = K * c / (1 + K * c)
        charge = np.expm1(-C_left * w) + c + pairs
        return np.vstack((-flux[0] - C_left * u * slope, slope,
                          -charge / (debye ** 2 * C_left)))

    def boundaries(left, right, flux):
        return np.array([left[0] - u_left, right[0],
                         left[1] - w_left, right[1]])

    solution = solve_bvp(equations, boundaries, x, guess, p=[u_left],
                         tol=1e-6, max_nodes=20000)
    assert solution.success, solution.message
    return solution.p[0] * C_left


# Large copper content: both saturation and the built-in field matter.
flux_poisson = poisson_layer_flux(1.0, 0.5, 0.01)
flux_formula = quad(lambda C: diffusivity(C, 1, 1, 1), 0, 0.5)[0]
flux_no_field = quad(lambda C: diffusivity(C, 1, 1, 1, False), 0, 0.5)[0]
# The tolerance covers the finite Debye length, an effect of order debye**2.
assert abs(flux_poisson / flux_formula - 1) < 2e-3
assert abs(flux_poisson / flux_no_field - 1) > 0.05

# Small copper content: the limiting law and its first correction.
KN_low, C_low = 10.0, 0.01
flux_low = poisson_layer_flux(KN_low, C_low, 0.01)
scaled_low = flux_low * (1 + KN_low) / C_low
predicted_low = 1 + first_correction(KN_low) * C_low / 2
# The tolerance covers terms quadratic in C/N_A.
assert abs(scaled_low - predicted_low) < 5e-4

# First correction by differentiating the explicit equilibrium root.
C_sym, K_sym = sp.symbols("C K", positive=True)
b_sym = 1 + K_sym * (1 - C_sym)
c_sym = 2 * C_sym / (b_sym + sp.sqrt(b_sym ** 2 + 4 * K_sym * C_sym))
D_sym = sp.diff(c_sym, C_sym) + c_sym / (1 - C_sym)
slope_sym = (1 + K_sym) * sp.diff(D_sym, C_sym).subs(C_sym, 0)
assert sp.simplify(slope_sym - first_correction(K_sym)) == 0

# Slow decay rate of a sinusoidal profile at finite pairing speed.
capture, release = 10.0, 1.0
S_test = capture + release
Dq2 = 0.002 * S_test
rates = np.linalg.eigvals(np.array([[Dq2 + capture, -release],
                                    [-capture, release]]))
slow_rate = min(rates.real)
slow_formula = release * Dq2 / S_test * (1 - capture * Dq2 / S_test ** 2)
assert abs(slow_rate / slow_formula - 1) < 2e-5

# Mean-square displacement from a lattice of free and paired states.
sites, spacing = 201, 0.2
position = (np.arange(sites) - sites // 2) * spacing
hop = 1 / spacing ** 2
laplacian = hop * (np.diag(np.ones(sites - 1), 1)
                   + np.diag(np.ones(sites - 1), -1)
                   - 2 * np.eye(sites))
laplacian[0, 0] = laplacian[-1, -1] = -hop
identity = np.eye(sites)
generator = np.block([[laplacian - capture * identity, release * identity],
                      [capture * identity, -release * identity]])
start = np.zeros(2 * sites)
start[sites // 2] = 1
g_test = 1 + capture / release
square_position = np.concatenate((position ** 2, position ** 2))
for time in (0.1, 10.0):
    probability = expm(generator * time) @ start
    spread = square_position @ probability
    spread_formula = 2 * (time / g_test + (1 - 1 / g_test)
                          * (1 - np.exp(-S_test * time)) / S_test)
    assert abs(probability.sum() - 1) < 1e-8
    assert abs(spread / spread_formula - 1) < 1e-5

# Permeation of an initially empty layer with deliberately slow pairing.
nodes = 199
h = 1 / (nodes + 1)
capture_slow, release_slow = 3.0, 0.5
layer = (np.diag(np.ones(nodes - 1), 1) + np.diag(np.ones(nodes - 1), -1)
         - 2 * np.eye(nodes)) / h ** 2
one = np.eye(nodes)
system = np.block([[layer - capture_slow * one, release_slow * one],
                   [capture_slow * one, -release_slow * one]])
source = np.zeros(2 * nodes)
source[0] = 1 / h ** 2
steady = np.linalg.solve(system, -source)
missing = np.linalg.solve(system, -steady)
steady_exit_flux = steady[nodes - 1] / h
numerical_lag = missing[nodes - 1] / steady[nodes - 1]
lag_formula = (1 + capture_slow / release_slow) / 6
assert abs(steady_exit_flux - 1) < 1e-7
assert abs(numerical_lag / lag_formula - 1) < 1e-4

# Worked example with round model parameters.
T = 300.0
relative_permittivity = 12.0
D_i = 3e-7
K = 1e-15
N_A = 1e16
k_pair = 2e-12
L = 1e-3
C_entry = 1e13
g = 1 + K * N_A
D_eff = D_i / g
nu = k_pair / K
S = k_pair * N_A + nu
c_entry = free_copper(C_entry, K, N_A)
coefficient = first_correction(K * N_A)
debye_nm = 1e9 * np.sqrt(relative_permittivity * const.epsilon_0 * const.k
                         * T / (const.e ** 2 * N_A * 1e6))
q = np.pi / L
rate_correction = k_pair * N_A * D_i * q ** 2 / S ** 2

print(f"Temperature: {T:.0f} K")
print(f"Relative permittivity: {relative_permittivity:.0f} (no unit)")
print(f"Free-ion diffusivity D_i: {D_i:.3e} cm^2/s")
print(f"Pairing constant K: {K:.3e} cm^3")
print(f"Acceptor density N_A: {N_A:.3e} cm^-3")
print(f"Pairing rate coefficient k: {k_pair:.3e} cm^3/s")
print(f"Layer thickness L: {L * 1e4:.1f} um")
print(f"Total copper at entry: {C_entry:.3e} cm^-3")
print(f"K N_A: {K * N_A:.3f} (no unit)")
print(f"Reduction factor g: {g:.3f} (no unit)")
print(f"Free fraction 1/g: {1 / g:.5f} (no unit)")
print(f"Low-concentration D_eff: {D_eff:.4e} cm^2/s")
for density in (1e14, 1e15, 1e16, 1e17):
    print(f"D_eff at N_A = {density:.0e} cm^-3: "
          f"{D_i / (1 + K * density):.4e} cm^2/s")
print(f"First-correction coefficient: {coefficient:.4f} (no unit)")
for C in (1e13, 1e14, 1e15):
    ratio = diffusivity(C, D_i, K, N_A) / D_eff
    print(f"D_eff(C)/low-C value at C = {C:.0e} cm^-3: {ratio:.5f} (no unit)")
print(f"C where first correction is 1%: "
      f"{0.01 * N_A / coefficient:.3e} cm^-3")
print(f"Pair dissociation rate nu: {nu:.3e} s^-1")
print(f"Pairing relaxation rate S: {S:.3e} s^-1")
print(f"Pairing relaxation time 1/S: {1e6 / S:.2f} us")
print(f"Relaxation length sqrt(D_i/S): {1e7 * np.sqrt(D_i / S):.2f} nm")
print(f"Finite-rate correction at q = pi/L: {rate_correction:.3e} (no unit)")
print(f"Hole Debye length: {debye_nm:.2f} nm")
print(f"Free copper at entry c0: {c_entry:.4e} cm^-3")
print(f"Steady flux D_i c0/L: {D_i * c_entry / L:.4e} cm^-2 s^-1")
print(f"Time lag without pairing: {L ** 2 / (6 * D_i):.4f} s")
print(f"Time lag with pairing: {g * L ** 2 / (6 * D_i):.4f} s")
print(f"Test, Poisson flux / formula, C = N_A/2: "
      f"{flux_poisson / flux_formula:.6f} (no unit)")
print(f"Test, Poisson flux / formula without field: "
      f"{flux_poisson / flux_no_field:.6f} (no unit)")
print(f"Test, scaled flux at C = 0.01 N_A, K N_A = 10: "
      f"{scaled_low:.6f} (no unit)")
print(f"Test, predicted scaled flux: {predicted_low:.6f} (no unit)")
print(f"Test, numerical lag / formula, slow pairing: "
      f"{numerical_lag / lag_formula:.6f} (no unit)")
print("finished without a failed check")
```

Running it gives:

```
Temperature: 300 K
Relative permittivity: 12 (no unit)
Free-ion diffusivity D_i: 3.000e-07 cm^2/s
Pairing constant K: 1.000e-15 cm^3
Acceptor density N_A: 1.000e+16 cm^-3
Pairing rate coefficient k: 2.000e-12 cm^3/s
Layer thickness L: 10.0 um
Total copper at entry: 1.000e+13 cm^-3
K N_A: 10.000 (no unit)
Reduction factor g: 11.000 (no unit)
Free fraction 1/g: 0.09091 (no unit)
Low-concentration D_eff: 2.7273e-08 cm^2/s
D_eff at N_A = 1e+14 cm^-3: 2.7273e-07 cm^2/s
D_eff at N_A = 1e+15 cm^-3: 1.5000e-07 cm^2/s
D_eff at N_A = 1e+16 cm^-3: 2.7273e-08 cm^2/s
D_eff at N_A = 1e+17 cm^-3: 2.9703e-09 cm^2/s
First-correction coefficient: 2.6529 (no unit)
D_eff(C)/low-C value at C = 1e+13 cm^-3: 1.00266 (no unit)
D_eff(C)/low-C value at C = 1e+14 cm^-3: 1.02690 (no unit)
D_eff(C)/low-C value at C = 1e+15 cm^-3: 1.30647 (no unit)
C where first correction is 1%: 3.769e+13 cm^-3
Pair dissociation rate nu: 2.000e+03 s^-1
Pairing relaxation rate S: 2.200e+04 s^-1
Pairing relaxation time 1/S: 45.45 us
Relaxation length sqrt(D_i/S): 36.93 nm
Finite-rate correction at q = pi/L: 1.224e-04 (no unit)
Hole Debye length: 41.41 nm
Free copper at entry c0: 9.0984e+11 cm^-3
Steady flux D_i c0/L: 2.7295e+08 cm^-2 s^-1
Time lag without pairing: 0.5556 s
Time lag with pairing: 6.1111 s
Test, Poisson flux / formula, C = N_A/2: 1.000012 (no unit)
Test, Poisson flux / formula without field: 1.374012 (no unit)
Test, scaled flux at C = 0.01 N_A, K N_A = 10: 1.013388 (no unit)
Test, predicted scaled flux: 1.013264 (no unit)
Test, numerical lag / formula, slow pairing: 0.999975 (no unit)
finished without a failed check
```
